# Why nonzero asymmetry narrows 14N quadrupole resonance lines: a numerical check

```python
"""Quenching of heteronuclear dipolar coupling in 14N quadrupole resonance.

Result under test: a nondegenerate integer-spin level has <I> = 0. To second
order, and for nitrogen gaps large against the couplings and the proton
splittings, protons then act on a 14N level only through G_c^2/(energy gap),
G_c = F_c - nu_c.
  chi, eta : quadrupole coupling constant and asymmetry parameter
  F_c      : proton operator multiplying nitrogen I_c in the dipolar coupling
  nu_c     : nitrogen Larmor frequency component, gamma_N B_c/(2 pi)
  w_c      : weights of G_c^2 in the shift operator of a resonance line
All energies are frequencies in kHz; positions are in angstrom; B is in tesla.
Exact diagonalization of the coupled spins is compared with the formulas.
"""
import numpy as np
from scipy import constants as sc

GAMMA_H = sc.value('proton gyromag. ratio')
MOMENT_N = 0.4038                      # input: 14N moment, nuclear magnetons
GAMMA_N = MOMENT_N * sc.value('nuclear magneton') / sc.hbar
CHI, ETA = 4000.0, 0.4


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    return [(up + up.conj().T) / 2, (up - up.conj().T) / 2j,
            np.diag(m).astype(complex)]


I1 = spin_matrices(1)
HALF = spin_matrices(0.5)


def dipolar_tensor(gamma_a, gamma_b, vector):
    r = np.linalg.norm(vector)
    u = np.asarray(vector) / r
    d = (sc.mu_0 / (4 * np.pi) * gamma_a * gamma_b * sc.hbar
         / (2 * np.pi) / (r * 1e-10)**3 / 1e3)
    return d * (np.eye(3) - 3 * np.outer(u, u))


def quadrupole(eta):
    x, y, z = I1
    return CHI / 4 * (3 * z @ z - 2 * np.eye(3) + eta * (x @ x - y @ y))


def gaps(eta):
    return CHI * (3 + eta) / 4, CHI * (3 - eta) / 4, CHI * eta / 2


def proton_operators(positions, field, with_hh):
    """Return F_c, the proton Hamiltonian and the N-H tensors."""
    n = len(positions)
    spins = [[np.kron(np.kron(np.eye(2**k), s), np.eye(2**(n - k - 1)))
              for s in HALF] for k in range(n)]
    tensors = np.array([dipolar_tensor(GAMMA_N, GAMMA_H, p)
                        for p in positions])
    force = [sum(tensors[k, c, j] * spins[k][j]
                 for k in range(n) for j in range(3)) for c in range(3)]
    h_s = np.zeros((2**n, 2**n), complex)
    for k in range(n):
        for j in range(3):
            h_s -= GAMMA_H * field[j] / (2e3 * np.pi) * spins[k][j]
    if with_hh:
        for k in range(n):
            for m in range(k):
                t = dipolar_tensor(GAMMA_H, GAMMA_H,
                                   positions[k] - positions[m])
                for a in range(3):
                    for b in range(3):
                        h_s += t[a, b] * spins[k][a] @ spins[m][b]
    return force, h_s, tensors


def full_hamiltonian(positions, field=(0, 0, 0), eta=ETA, scale=1.0,
                     with_hh=False):
    force, h_s, _ = proton_operators(positions, field, with_hh)
    one = np.eye(len(h_s))
    h = np.kron(quadrupole(eta), one) + scale * np.kron(np.eye(3), h_s)
    for c in range(3):
        nu_c = GAMMA_N * field[c] / (2e3 * np.pi)
        h += scale * np.kron(I1[c], force[c] - nu_c * one)
    return h


def line_statistics(h, axis, center, window):
    """Mean offset, rms width and intensity fraction near center."""
    n_p = len(h) // 3
    energy, vec = np.linalg.eigh(h)
    drive = np.kron(I1[axis], np.eye(n_p))
    strength = abs(vec.conj().T @ drive @ vec)**2
    offset = energy[:, None] - energy[None, :] - center
    near = abs(offset) < window
    weight, offset = strength[near], offset[near]
    total = weight.sum()
    mean = (weight * offset).sum() / total
    rms = np.sqrt((weight * (offset - mean)**2).sum() / total)
    return mean, rms, total / n_p


def line_weights(eta):
    p, m, z = gaps(eta)
    return {'nu+': (0, p, np.array([2 / p, 1 / m, 1 / z])),
            'nu-': (1, m, np.array([1 / p, 2 / m, -1 / z])),
            'nu0': (2, z, np.array([1 / p, -1 / m, 2 / z]))}


def second_order_rms(tensors, w):
    variance = 0.0
    for n in range(len(tensors)):
        for m in range(n):
            pair = sum(w[c] * np.outer(tensors[n, c], tensors[m, c])
                       for c in range(3))
            variance += np.sum(pair**2) / 4
    return np.sqrt(variance)


# Time reversal: random even Hamiltonians for spin 2 and spin 3/2.
rng = np.random.default_rng(7)


def random_even_hamiltonian(ops):
    parts = []
    for _ in range(2):
        c = rng.normal(size=(3, 3))
        c = c + c.T
        parts.append(sum(c[a, b] * ops[a] @ ops[b]
                         for a in range(3) for b in range(3)))
    return parts[0] + 0.3 * parts[1] @ parts[1]


ops2 = spin_matrices(2)
e2, v2 = np.linalg.eigh(random_even_hamiltonian(ops2))
assert np.min(np.diff(e2)) > 1e-3
moment2 = max(np.max(abs(np.diag(v2.conj().T @ o @ v2))) for o in ops2)
assert moment2 < 1e-10
ops32 = spin_matrices(1.5)
e32, v32 = np.linalg.eigh(random_even_hamiltonian(ops32))
assert abs(e32[1] - e32[0]) < 1e-10
doublet = v32[:, :2]
moment32 = max(np.linalg.eigvalsh(doublet.conj().T @ o @ doublet)[-1]
               for o in ops32)
assert moment32 > 0.1

# Nitrogen levels from diagonalization.
nu_p, nu_m, nu_0 = gaps(ETA)
levels, states = np.linalg.eigh(quadrupole(ETA))
assert np.allclose([levels[2] - levels[0], levels[1] - levels[0],
                    levels[2] - levels[1]], [nu_p, nu_m, nu_0])
moment1 = max(np.max(abs(np.diag(states.conj().T @ o @ states))) for o in I1)
assert moment1 < 1e-10

# Model NH2 group in the xy plane.
R_NH, ANGLE = 1.0, 120.0
half_angle = np.radians(ANGLE / 2)
NH2 = R_NH * np.array([[np.cos(half_angle), np.sin(half_angle), 0],
                       [np.cos(half_angle), -np.sin(half_angle), 0]])
force, _, tensors = proton_operators(NH2, (0, 0, 0), False)
d_nh = tensors[0, 2, 2]
d_hh = dipolar_tensor(GAMMA_H, GAMMA_H, NH2[0] - NH2[1])[2, 2]
lines = line_weights(ETA)

# Effective Hamiltonian: the error must be of third order in small terms.
test_field = 0.5e-3 * np.array([0.4, 0.2, 0.9])


def effective_error(scale):
    f, h_s, _ = proton_operators(NH2, test_field, True)
    one = np.eye(4)
    g = [f[c] - GAMMA_N * test_field[c] / (2e3 * np.pi) * one
         for c in range(3)]
    e = [CHI * (1 - ETA) / 4, CHI * (1 + ETA) / 4, -CHI / 2]
    second, first = [], []
    for k in range(3):
        base = e[k] * one + scale * h_s
        shift = sum(g[3 - k - l] @ g[3 - k - l] / (e[k] - e[l])
                    for l in range(3) if l != k)
        first.extend(np.linalg.eigvalsh(base))
        second.extend(np.linalg.eigvalsh(base + scale**2 * shift))
    exact = np.linalg.eigvalsh(full_hamiltonian(NH2, test_field, ETA,
                                                scale, True))
    return (np.max(abs(exact - np.sort(second))),
            np.max(abs(exact - np.sort(first))))


err_a, size_a = effective_error(0.1)
err_b, _ = effective_error(0.05)
assert err_a < 0.03 * size_a
assert err_a / err_b > 6

# One proton: shift without splitting.
h_one = full_hamiltonian(NH2[:1])
e_one = np.linalg.eigvalsh(h_one)
kramers_gap = np.max(abs(e_one[1::2] - e_one[::2]))
assert kramers_gap < 1e-8
shift_one, width_one, _ = line_statistics(h_one, 0, nu_p, 4)
shift_formula = sum(lines['nu+'][2][c] * np.sum(tensors[0, c]**2) / 4
                    for c in range(3))
assert abs(shift_one / shift_formula - 1) < 0.03
assert width_one < 1e-6

# Three protons in general position: variance formula for every line.
three = np.array([[1.5, 0.4, 0.8], [-0.9, 1.6, 0.5], [0.3, -1.2, 1.7]])
h_three = full_hamiltonian(three)
t_three = proton_operators(three, (0, 0, 0), False)[2]
for axis, center, w in lines.values():
    rms = line_statistics(h_three, axis, center, 4)[1]
    assert abs(rms / second_order_rms(t_three, w) - 1) < 0.02

# NH2 without proton-proton coupling: all three lines, and scaling laws.
widths = {}
for name, (axis, center, w) in lines.items():
    exact = line_statistics(full_hamiltonian(NH2), axis, center, 4)[1]
    formula = second_order_rms(tensors, w)
    assert abs(exact / formula - 1) < 0.05   # next order is about F/gap
    widths[name] = (exact, formula)
half = line_statistics(full_hamiltonian(NH2, scale=0.5), 0, nu_p, 4)[1]
ratio_quenched = widths['nu+'][0] / half
assert 3.8 < ratio_quenched < 4.2
axial = [line_statistics(full_hamiltonian(NH2, eta=0.0, scale=s), 0,
                         0.75 * CHI, 40)[1] for s in (1.0, 0.5)]
axial_formula = np.sqrt(np.sum(tensors[:, 2, :]**2) / 4)
assert abs(axial[0] / axial_formula - 1) < 0.02
ratio_axial = axial[0] / axial[1]
assert 1.95 < ratio_axial < 2.05

# Crossover with eta, without proton-proton coupling; tolerance is the norm
# bound on the distant-level shift.
crossover = []
for eta in (0.0, 0.001, 0.01, 0.1, 0.4):
    split = gaps(eta)[2]
    root = [np.hypot(split / 2, d_nh * m) for m in (1, 0, 0, -1)]
    model = np.sort([CHI / 4 + s * r for r in root for s in (1, -1)])
    exact = np.linalg.eigvalsh(full_hamiltonian(NH2, eta=eta))[4:]
    bound = sum(np.linalg.norm(force[c], 2)**2 for c in (0, 1))
    bound /= gaps(eta)[1] - 2 * d_nh
    assert np.max(abs(exact - model)) < bound
    crossover.append((eta, split, np.hypot(split / 2, d_nh) - split / 2))

# Moment induced by a field along z.
moments = []
for b in (1e-3, 5e-3, 50e-3, 500e-3):
    nu_z = GAMMA_N * b / (2e3 * np.pi)
    _, v = np.linalg.eigh(quadrupole(ETA) - nu_z * I1[2])
    m = abs((v[:, 2].conj() @ I1[2] @ v[:, 2]).real)
    assert abs(m - nu_z / np.hypot(nu_z, nu_0 / 2)) < 1e-9
    moments.append((b, m))

# Exact central nu+ line with proton-proton coupling, field along z.
quad = widths['nu+'][1]
w_z = lines['nu+'][2][2]
linear_per_tesla = (GAMMA_N / (2e3 * np.pi) * w_z
                    * np.sqrt(np.sum(tensors[:, 2, 2]**2)))
field_rows = []
for b in (0.0, 1e-3, 2e-3, 5e-3):
    nu_z = GAMMA_N * b / (2e3 * np.pi)
    e_n = np.linalg.eigvalsh(quadrupole(ETA) - nu_z * I1[2])
    h = full_hamiltonian(NH2, (0, 0, b), with_hh=True)
    _, rms, fraction = line_statistics(h, 0, e_n[2] - e_n[0], 4)
    assert fraction > 0.95
    field_rows.append((b, rms, linear_per_tesla * b, fraction))
assert field_rows[0][1] < 1.15 * quad        # margin for third-order terms
strong = field_rows[-1]
assert abs(strong[1] / np.hypot(quad, strong[2]) - 1) < 0.10
assert strong[1] > 2 * field_rows[0][1]

# Equivalent nitrogen nuclei: first-order exchange is not quenched.
R_NN = 3.0
t_nn = dipolar_tensor(GAMMA_N, GAMMA_N, [R_NN, 0, 0])
h_nn = np.kron(quadrupole(ETA), np.eye(3)) + np.kron(np.eye(3),
                                                   quadrupole(ETA))
for a in range(3):
    for b in range(3):
        h_nn = h_nn + t_nn[a, b] * np.kron(I1[a], I1[b])
e_nn = np.linalg.eigvalsh(h_nn)
pair = e_nn[abs(e_nn - CHI * (1 + ETA) / 4 + CHI / 2) < 1]
assert len(pair) == 2
nn_split = pair[1] - pair[0]
assert abs(nn_split / (2 * abs(t_nn[0, 0])) - 1) < 0.01

print(f'chi = {CHI/1e3:.3f} MHz, eta = {ETA:.2f}')
print(f'N-H distance = {R_NH:.2f} angstrom, angle = {ANGLE:.0f} deg')
print(f'14N moment (input) = {MOMENT_N:.4f} nuclear magnetons')
print(f'14N gamma/2pi = {GAMMA_N/(2e6*np.pi):.4f} MHz/T')
print(f'1H gamma/2pi = {GAMMA_H/(2e6*np.pi):.4f} MHz/T')
print(f'nu+ = {nu_p/1e3:.3f} MHz')
print(f'nu- = {nu_m/1e3:.3f} MHz')
print(f'nu0 = {nu_0/1e3:.3f} MHz')
print(f'N-H dipolar constant d = {d_nh:.3f} kHz')
print(f'H-H dipolar constant = {d_hh:.3f} kHz')
print(f'largest level moment, spin 1 = {moment1:.1e}')
print(f'largest level moment, random spin 2 = {moment2:.1e}')
print(f'doublet moment, random spin 3/2 = {moment32:.3f}')
print(f'second-order Hamiltonian: error ratio on halving = {err_a/err_b:.2f}')
print(f'one proton: exact nu+ shift = {shift_one*1e3:.2f} Hz')
print(f'one proton: formula nu+ shift = {shift_formula*1e3:.2f} Hz')
print(f'one proton: largest doublet gap = {kramers_gap*1e3:.1e} Hz')
print(f'eta=0 rms width, no H-H, exact = {axial[0]:.3f} kHz')
print(f'eta=0 rms width, no H-H, formula = {axial_formula:.3f} kHz')
for name, (exact, formula) in widths.items():
    print(f'{name} rms width, no H-H: exact {exact*1e3:.2f} Hz, '
          f'formula {formula*1e3:.2f} Hz')
print(f'narrowing factor of nu+, no H-H = {axial[0]/widths["nu+"][0]:.1f}')
print(f'width ratio on halving d, no H-H, eta=0: {ratio_axial:.3f}')
print(f'width ratio on halving d, no H-H, eta=0.4: {ratio_quenched:.3f}')
for eta, split, shift in crossover:
    print(f'eta={eta:.3f}: nu0 = {split:.1f} kHz, '
          f'z-coupling level shift = {shift*1e3:.1f} Hz')
for b, m in moments:
    print(f'B={b*1e3:.0f} mT: induced |<Iz>| = {m:.5f}')
for b, rms, linear, fraction in field_rows:
    print(f'B={b*1e3:.0f} mT, with H-H: nu+ rms {rms*1e3:.1f} Hz, '
          f'linear part {linear*1e3:.1f} Hz, intensity {fraction:.4f}')
print(f'field where linear = quadratic width, no H-H: '
      f'{quad/linear_per_tesla*1e3:.2f} mT')
print(f'N-N distance = {R_NN:.1f} angstrom')
print(f'N-N exchange splitting, exact = {nn_split*1e3:.2f} Hz')
print(f'N-N exchange splitting, 2|Dxx| = {2*abs(t_nn[0,0])*1e3:.2f} Hz')
print('all assertions hold')
```

Printed output:

```
chi = 4.000 MHz, eta = 0.40
N-H distance = 1.00 angstrom, angle = 120 deg
14N moment (input) = 0.4038 nuclear magnetons
14N gamma/2pi = 3.0780 MHz/T
1H gamma/2pi = 42.5775 MHz/T
nu+ = 3.400 MHz
nu- = 2.600 MHz
nu0 = 0.800 MHz
N-H dipolar constant d = 8.684 kHz
H-H dipolar constant = 23.117 kHz
largest level moment, spin 1 = 2.2e-17
largest level moment, random spin 2 = 9.5e-15
doublet moment, random spin 3/2 = 1.053
second-order Hamiltonian: error ratio on halving = 8.02
one proton: exact nu+ shift = 66.62 Hz
one proton: formula nu+ shift = 66.54 Hz
one proton: largest doublet gap = 2.0e-09 Hz
eta=0 rms width, no H-H, exact = 6.158 kHz
eta=0 rms width, no H-H, formula = 6.140 kHz
nu+ rms width, no H-H: exact 69.83 Hz, formula 69.74 Hz
nu- rms width, no H-H: exact 101.76 Hz, formula 101.97 Hz
nu0 rms width, no H-H: exact 110.08 Hz, formula 109.66 Hz
narrowing factor of nu+, no H-H = 88.2
width ratio on halving d, no H-H, eta=0: 2.003
width ratio on halving d, no H-H, eta=0.4: 4.003
eta=0.000: nu0 = 0.0 kHz, z-coupling level shift = 8683.7 Hz
eta=0.001: nu0 = 2.0 kHz, z-coupling level shift = 7741.1 Hz
eta=0.010: nu0 = 20.0 kHz, z-coupling level shift = 3244.1 Hz
eta=0.100: nu0 = 200.0 kHz, z-coupling level shift = 376.3 Hz
eta=0.400: nu0 = 800.0 kHz, z-coupling level shift = 94.2 Hz
B=1 mT: induced |<Iz>| = 0.00769
B=5 mT: induced |<Iz>| = 0.03845
B=50 mT: induced |<Iz>| = 0.35909
B=500 mT: induced |<Iz>| = 0.96784
B=0 mT, with H-H: nu+ rms 55.0 Hz, linear part 0.0 Hz, intensity 0.9999
B=1 mT, with H-H: nu+ rms 68.2 Hz, linear part 47.2 Hz, intensity 0.9999
B=2 mT, with H-H: nu+ rms 107.1 Hz, linear part 94.5 Hz, intensity 0.9998
B=5 mT, with H-H: nu+ rms 244.1 Hz, linear part 236.2 Hz, intensity 0.9995
field where linear = quadratic width, no H-H: 1.48 mT
N-N distance = 3.0 angstrom
N-N exchange splitting, exact = 93.00 Hz
N-N exchange splitting, 2|Dxx| = 93.00 Hz
all assertions hold
```
